\section*{Charge fluctuations at constant potential omit the fixed-ion capacitance}

\section{A capacitor with one dipole}

Take two flat, ideal conducting plates of area $\Sigma$ at $z=\pm L/2$, repeated periodically in the plane. The left plate is held at a potential higher by $V$ than the right one, and $Q$ is the charge on the left plate. Gaussian units are used, and $\beta=1/k_BT$.

If the gap is empty, $Q=C_0V$ with $C_0=\Sigma/(4\pi L)$. In a simulation that finds the electrode charge by minimising the energy at each step, this charge does not fluctuate. The claim
\begin{equation}
C=\frac{d\langle Q\rangle}{dV}\stackrel{?}{=}\beta\left(\langle Q^2\rangle-\langle Q\rangle^2\right)
\label{eq:wrong}
\end{equation}
then gives zero for a capacitor whose capacitance is $C_0$. This already refutes the claim for minimised charges. Adding one dipole shows what the fluctuations do measure.

Let the gap contain fixed charges $c_i$ at heights $z_i$, with $\sum_ic_i=0$ and dipole moment $M=\sum_ic_iz_i$. Average the field over the plane. Gauss's law gives, at height $z$,
\begin{equation}
\bar E(z)=\frac{4\pi}{\Sigma}\Big(Q+\sum_{z_i<z}c_i\Big).
\end{equation}
The potential drop is the integral of this field. Charge $i$ contributes over the length $L/2-z_i$, so
\begin{equation}
V=\frac{4\pi}{\Sigma}\Big[QL+\sum_ic_i\Big(\frac L2-z_i\Big)\Big]
=\frac{4\pi}{\Sigma}(QL-M),
\end{equation}
where neutrality removed the $L/2$ term. Hence
\begin{equation}
Q^*=C_0V+\frac ML .
\label{eq:ramo}
\end{equation}
The star marks the charge that belongs to the given configuration and voltage.

Now let the dipole have two states, $M=s\mu$ with $s=\pm1$, of equal energy $U_0$ when $V=0$. Write $Q_s=s\mu/L$ for the charge at zero voltage. At fixed $s$ the work of charging is $dU=V\,dQ$, with $V=(Q-Q_s)/C_0$ from \eqref{eq:ramo}. Therefore
\begin{equation}
U_s(Q)=U_0+\frac{(Q-Q_s)^2}{2C_0}.
\end{equation}
The voltage source supplies work $QV$, so the function to minimise is $U_s(Q)-QV$. Its minimum is at $Q^*=Q_s+C_0V$, and its value there is
\begin{equation}
\Omega_s=U_0+\tfrac12C_0V^2-(Q_s+C_0V)V
=U_0-Q_sV-\tfrac12C_0V^2 .
\end{equation}
The terms without $s$ cancel from the probabilities. With $x=\beta\mu V/L$, the two states have weights proportional to $e^{\pm x}$, so $\langle s\rangle=\tanh x$. Since $s^2=1$, the variance of $s$ is $1-\tanh^2x=\operatorname{sech}^2x$. This gives
\begin{align}
\langle Q^*\rangle&=C_0V+\frac\mu L\tanh x,\\
\beta\operatorname{var}(Q^*)&=\frac{\beta\mu^2}{L^2}\operatorname{sech}^2x,\\
\frac{d\langle Q^*\rangle}{dV}&=C_0+\frac{\beta\mu^2}{L^2}\operatorname{sech}^2x .
\label{eq:two}
\end{align}
The last line exceeds the fluctuation term by $C_0$ at every voltage. The fluctuations record how a change of voltage alters the probabilities of the two dipole states. They do not record the charge that flows while the dipole stands still.

Two limits show when the omission matters. At $V=0$ the ratio of the fluctuation term to $C_0$ is $4\pi\beta\mu^2/(\Sigma L)$; if it is large, the omission is a small relative error. At high voltage $\operatorname{sech}^2x\to0$: the dipole is saturated, the variance vanishes, and the whole remaining capacitance is $C_0$.

\section{Why the fluctuation formula can look right}

Suppose instead that $Q$ is itself a classical thermal variable, with weight $\exp\{-\beta[U_s(Q)-QV]\}$. Completing the square gives
\begin{equation}
U_s(Q)-QV=\Omega_s+\frac{(Q-Q_s-C_0V)^2}{2C_0}.
\end{equation}
At fixed $s$, the charge is Gaussian about $Q^*$ with variance $C_0/\beta$. The integral over $Q$ gives the same factor for both states, so their probabilities do not change. The noise is independent of $s$, and the variances add:
\begin{equation}
\operatorname{var}_{\rm th}(Q)=\operatorname{var}(Q^*)+\frac{C_0}{\beta}.
\label{eq:noise}
\end{equation}
Multiplication by $\beta$ reproduces \eqref{eq:two}. Equation \eqref{eq:wrong} is therefore correct in this ensemble, and nothing may be added to it there. Minimisation removes the noise $C_0/\beta$ from the trajectory but leaves the response $C_0$ in place. The error is to carry the formula of one ensemble over to the other.

\section{General statement and proof}

Let $r$ denote the fluid configuration and $q$ the vector of charges on fixed electrode atoms. For a nonpolarisable fluid and linear electrodes,
\begin{equation}
U(r,q)=U_f(r)+\tfrac12q^TAq+q^T\phi(r).
\label{eq:energy}
\end{equation}
Here $\phi_i(r)$ is the potential of the fluid at electrode atom $i$. The symmetric matrix $A$ holds the electrode interactions and self-energies; it depends neither on $r$ nor on $V$. Let $\mathbf 1$ be the vector of ones, and let $d_i=+\tfrac12$ on the left electrode and $-\tfrac12$ on the right. The fluid is neutral, so the electrodes obey $\mathbf1^Tq=0$. The two electrode charges are then opposite, and $d^Tq=Q$.

\textbf{Statement.} If the fluid is sampled canonically on the surface obtained by minimising $U-VQ$ over neutral $q$, then
\begin{equation}
C=\frac{d\langle Q^*\rangle}{dV}=C_0+\beta\operatorname{var}(Q^*),
\label{eq:main}
\end{equation}
where $C_0$ is the capacitance of the same cell without fluid.

\subsection{The minimised charges}

Take $A$ positive definite; a constant can be added to all its elements without changing the energy of neutral charges. With a multiplier $\lambda$ for neutrality, the stationary condition is
\begin{equation}
Aq+\phi-Vd+\lambda\mathbf1=0 .
\label{eq:stationary}
\end{equation}
The potential $(Aq+\phi)_i$ thus equals $Vd_i-\lambda$: it is uniform on each electrode and differs by $V$ between them. Put $y=Vd-\phi$. Then $q=A^{-1}(y-\lambda\mathbf1)$, and the condition $\mathbf1^Tq=0$ gives $\lambda=\mathbf1^TA^{-1}y/(\mathbf1^TA^{-1}\mathbf1)$. Substitution yields
\begin{equation}
q^*=Sy,\qquad
S=A^{-1}-\frac{A^{-1}\mathbf1\mathbf1^TA^{-1}}{\mathbf1^TA^{-1}\mathbf1}.
\end{equation}
The electrode charge is therefore
\begin{equation}
Q^*(r,V)=C_0V+Q_0(r),\quad C_0=d^TSd,\quad Q_0=-d^TS\phi(r).
\label{eq:charge}
\end{equation}
Without fluid $\phi=0$ and $Q^*=C_0V$. This identifies $C_0$ as the empty-cell capacitance. The slope $\partial Q^*/\partial V$ at fixed $r$ has the same value for every configuration.

\subsection{The minimised energy}

Direct multiplication gives $S\mathbf1=0$ and $AS=I-\mathbf1\mathbf1^TA^{-1}/(\mathbf1^TA^{-1}\mathbf1)$, hence $SAS=S$. Inserting $q^*=Sy$ into $U-VQ$ gives
\begin{align}
\Omega(r,V)&=U_f+\tfrac12y^TSASy-y^TSy
=U_f-\tfrac12y^TSy,\\
\frac{\partial\Omega}{\partial V}&=-d^TSy=-Q^* .
\label{eq:envelope}
\end{align}
The second line also follows without algebra: a change of the charges costs nothing to first order at the minimum, so only the explicit $V$ in $-VQ$ contributes.

\subsection{The derivative of the average}

Define $Z=\int dr\,e^{-\beta\Omega}$. The momenta have dropped out because their distribution does not depend on $V$. From \eqref{eq:envelope}, $dZ/dV=\beta Z\langle Q^*\rangle$. The product rule then gives
\begin{align}
\frac{d\langle Q^*\rangle}{dV}
&=\frac1Z\int dr\left[\frac{\partial Q^*}{\partial V}+\beta(Q^*)^2\right]e^{-\beta\Omega}
-\frac{\langle Q^*\rangle}{Z}\frac{dZ}{dV}\nonumber\\
&=\Big\langle\frac{\partial Q^*}{\partial V}\Big\rangle
+\beta\left(\langle Q^{*2}\rangle-\langle Q^*\rangle^2\right).
\label{eq:general}
\end{align}
By \eqref{eq:charge} the first term is $C_0$, which proves \eqref{eq:main}.

Equation \eqref{eq:general} did not use the quadratic form of the energy. It holds for nonlinear electrodes too, provided that the minimum is unique and varies smoothly with $V$. The fixed-ion response may then depend on configuration and voltage, and it must be averaged.

\subsection{Thermal charges in the general case}

Write $q=q^*+\eta$ with $\mathbf1^T\eta=0$. By \eqref{eq:stationary} the gradient of $U-VQ$ at the minimum is $-\lambda\mathbf1$, so the term linear in $\eta$ vanishes and
\begin{equation}
U-VQ=\Omega(r,V)+\tfrac12\eta^TA\eta .
\end{equation}
To find the spread of $Q$, add a small source $-\epsilon\,d^T\eta$ to this energy. The Gaussian centre moves to $\epsilon Sd$, so $\langle d^T\eta\rangle=\epsilon C_0$. For a thermal variable the same derivative with respect to $\epsilon$ equals $\beta\langle(d^T\eta)^2\rangle$. Hence the variance of $d^T\eta$ is $C_0/\beta$ for every $r$, and \eqref{eq:noise} holds for the whole electrode. The Gaussian integral is independent of $r$, so both ensembles share the same fluid distribution.

\section{A polarisable fluid}

Let the fluid also carry induced dipoles $p$, minimised together with $q$. Collect them in $X=(q,p)$ and replace \eqref{eq:energy} by
\begin{equation}
U=U_f(r)+\tfrac12X^TB(r)X+X^Tf(r).
\end{equation}
The matrix $B$ contains $A$, the dipole interactions and the cost of inducing the dipoles. It depends on $r$ in general, because the dipoles move with the molecules. The algebra above applies with $A\to B$ and with the neutrality condition acting on $q$ alone. The fixed-configuration response becomes $C_{\rm fix}(r)$, and \eqref{eq:general} gives
\begin{equation}
C=\langle C_{\rm fix}(r)\rangle+\beta\operatorname{var}(Q^*).
\label{eq:pol}
\end{equation}

This response cannot be smaller than $C_0$ if $B$ is positive definite for neutral $q$. The terms of $\Omega$ quadratic in $V$ give
\begin{equation}
\tfrac12C_{\rm fix}V^2=\max_X\left(Vd^Tq-\tfrac12X^TBX\right).
\end{equation}
Restricting the search to $p=0$ leaves the problem of the empty cell, whose maximum is $\tfrac12C_0V^2$. A search over more variables cannot find a lower maximum, so $C_{\rm fix}\ge C_0$. Physically, the induced dipoles partly screen the applied field, and more electrode charge is needed for the same voltage.

With thermal charges and dipoles, the Gaussian integral is proportional to $(\det B)^{-1/2}$, with $B$ restricted to neutral $q$. If this determinant varies with $r$, the thermal and minimised ensembles have different fluid distributions, and the simple addition of variances no longer connects them.

\section{Water between two atomic planes}

The second counter-example uses explicit atoms. Each electrode is one square plane of gold-like atoms carrying Gaussian charges. The planes are $0.96$ nm apart, and the periodic cell has area $\Sigma=0.3329\ \mathrm{nm}^2$. Between them are six SPC/E water molecules in three layers, at $33.4$ molecules per $\mathrm{nm}^3$ within the layers. The oxygens are pinned, and each molecule may take 12 orientations. All $12^6=2985984$ configurations are summed at $298.15$ K, so there is no sampling error. The model is a lattice film, not liquid water.

For electrode charges with density proportional to $e^{-r^2/w^2}$ and width $w=0.05$ nm, the empty cell has $C_0=0.02670$ nm per cell, or $0.8923\ \mu\mathrm{F/cm^2}$. The width is a model choice: $0.04$ or $0.06$ nm would give $0.847$ or $0.925\ \mu\mathrm{F/cm^2}$. The equivalent flat-plate gap is
\begin{equation}
L_{\rm eff}=\frac{\Sigma}{4\pi C_0}
=\frac{0.3329\ \mathrm{nm}^2}{4\pi(0.02670\ \mathrm{nm})}=0.992\ \mathrm{nm}.
\end{equation}
With this length, $M/L_{\rm eff}$ reproduces the charge induced by each orientation of each molecule within $0.20\,\%$ of the largest such charge. Equation \eqref{eq:ramo} thus survives the atomic structure well here.

The sums give, in $\mu\mathrm{F/cm^2}$,
\begin{center}
\begin{tabular}{cccc}
$V$ (V) & $\beta\operatorname{var}(Q^*)$ & with $C_0$ & $d\langle Q^*\rangle/dV$\\
0.0 & 0.0005 & 0.8928 & 0.8928\\
0.5 & 0.0009 & 0.8932 & 0.8932\\
1.0 & 0.0032 & 0.8955 & 0.8955
\end{tabular}
\end{center}
The last column was obtained by numerical differentiation of the mean charge. It was required to match the third within one part in $10^6$, which is fine enough to resolve even the smallest fluctuation term. At $1$ V the arithmetic is $0.0032+0.8923=0.8955$. The fluctuations alone miss $99.6\,\%$ of the capacitance there, and $99.9\,\%$ at zero voltage.

So small a fluctuation term is a result of allowing only 12 orientations and should not be expected of a liquid. The Coulomb energies favour configurations with little spread in $M$, and the molecules cannot tilt slightly away from them. To see what this leaves out, let a molecular dipole $\mu=0.0489\ e\,$nm lie parallel to the plates, and let a small tilt $\theta$ cost $\tfrac12K\theta^2$. Then $\langle\theta^2\rangle=1/(\beta K)$, and six independent molecules add $6\mu^2/(KL_{\rm eff}^2)$ to $\beta\operatorname{var}(Q^*)$. For an assumed $K=20\,k_BT$ this is about $1.4\ \mu\mathrm{F/cm^2}$, more than $C_0$. The table therefore tests the identity, not the size of the fluctuations in a real water film. The term grows with voltage, whereas for the free dipole it falls. Differentiating the variance as in \eqref{eq:general} gives $d\operatorname{var}(Q^*)/dV=\beta\langle(Q^*-\langle Q^*\rangle)^3\rangle$. The growth therefore means that, on average over this voltage range, the charge distribution is skewed towards high charge: rare configurations with larger $M$ are coming within reach.

The two ensembles were compared at $0.3$ V with two molecules free to turn and the other four held in one orientation. Minimised charges gave $\beta\operatorname{var}(Q^*)=0.0004\ \mu\mathrm{F/cm^2}$. Thermal charges gave $0.8927$, equal to the slope of the mean charge. The difference is $C_0$, as \eqref{eq:noise} requires. The corresponding rms noise at fixed fluid is $\sqrt{C_0/\beta}=0.0218\,e$ per cell.

\subsection{Polarisable water and ions}

Giving each oxygen site a polarisability of $1.45$ \AA$^3$, with the positions and permanent charges kept, raises the fixed response to $1.1849\ \mu\mathrm{F/cm^2}$, or $1.33\,C_0$. At zero voltage,
\begin{equation}
C=0.0004+1.1849=1.1853\ \mu\mathrm{F/cm^2}.
\end{equation}
Adding the empty-cell value instead would give $0.0004+0.8923=0.8927$, which is $25\,\%$ below the true slope. The SPC/E charges already represent some polarisation in an average way, so this calculation sizes the effect and is not a better model of water.

The water is replaced next by one cation and one anion, of charges $\pm e$, moving over a grid of sites in the same cell at $0.3$ V. They are kept more than $0.25$ nm apart, which stands in for their short-range repulsion. The grid is coarse, with $4\times4\times5$ sites. On it the fluctuation term for rigid ions is zero to four decimals, and the slope is $0.8923\ \mu\mathrm{F/cm^2}$, again $C_0$. This zero belongs to the grid, not to an ion pair that moves freely: between ideal plates a distance $L_{\rm eff}$ apart, the term is about $2.9$, $0.43$ and $0.36\ \mu\mathrm{F/cm^2}$ with $12\times12\times13$, $24\times24\times25$ and $32\times32\times33$ sites. It is not zero, but the closeness of the last two values does not show convergence, because each grid allows different shortest ion distances. With a least distance of $0.30$ nm instead of $0.25$ nm, the finest of these grids gives about $1.5\ \mu\mathrm{F/cm^2}$, but $48\times48\times49$ sites give about $0.97$, so part of that change also comes from the grid. The ion results here test the formula on a given set of configurations and do not predict a capacitance. With an anion polarisability of $3.5$ \AA$^3$, the fixed response ranges from $1.0068$ to $1.0089$ as the anion moves. Its thermal average is $1.0077$; with a fluctuation term of $0.0002$ it gives the slope $1.0079$. Here the average in \eqref{eq:pol} is over a quantity that varies, though only by about $0.2\,\%$.

\section{Wider cells and real electrodes}

In a wide aqueous cell the ions screen the interior, and the capacitance is roughly that of two interfaces in series. With a rough $10\ \mu\mathrm{F/cm^2}$ for each interface, held fixed as the gap changes, $C=5\ \mu\mathrm{F/cm^2}$. The empty-cell value falls as $1/L$: it is $0.4427$, $0.1771$ and $0.0885\ \mu\mathrm{F/cm^2}$ at $2$, $5$ and $10$ nm. Its share of $C$ is $8.9$, $3.5$ and $1.8\,\%$. At $5$ nm the omission may hide within the sampling error of a short run, yet it is systematic and does not shrink with longer sampling.

The film's gap of about one nanometre is far narrower than an ordinary electrochemical cell, and its mean field at $1$ V, $10\ \mathrm{MV/cm}$, is high. Real gold also screens differently from a plane of Gaussian charges. Placing the image planes half a lattice-plane spacing, $0.102$ nm, outside the atoms raises $C_0$ to $1.17\ \mu\mathrm{F/cm^2}$, a change of $31\,\%$. This is comparable with the effect of electronic polarisability. Neither correction alters \eqref{eq:general}; both alter the response that must be inserted in it.

A real gap this narrow would also leak. Take a square barrier of height $W$ and width $s$, low bias, and transmission $e^{-2s\sqrt{\kappa^2+k^2}}$ for transverse wavevector $k$, with $\kappa=\sqrt{2mW}/\hbar$. Each transverse state of either spin contributes $e^2/(2\pi\hbar)$ times its transmission. With $u=\sqrt{\kappa^2+k^2}$, so that $k\,dk=u\,du$,
\begin{align}
\frac G\Sigma&=\frac{e^2}{\pi\hbar}\int_0^\infty\frac{k\,dk}{2\pi}\,e^{-2s\sqrt{\kappa^2+k^2}}
=\frac{e^2}{2\pi^2\hbar}\int_\kappa^\infty u\,e^{-2su}\,du\nonumber\\
&=\frac{e^2}{2\pi^2\hbar}\,e^{-2\kappa s}\left(\frac{\kappa}{2s}+\frac1{4s^2}\right).
\end{align}
For a rough $W=2$ eV and $s=0.756$ nm, $\kappa=7.245\ \mathrm{nm}^{-1}$ and $G/\Sigma=1.13\times10^{-9}\ \mathrm{S/nm^2}$. The capacitance at zero voltage is $8.93\times10^{-21}\ \mathrm{F/nm^2}$, so the charge would leak in $C/G\approx8$ ps. This is an order of magnitude only: the exact transmission of the same barrier, with a Fermi energy of $5.5$ eV, shortens the time to about $2$ ps. The film is thus a test of the equilibrium formula, not a design for a device that holds its charge.

For a simulation with minimised charges the procedure follows from the proof. With a nonpolarisable fluid and linear electrodes, one solution of the empty cell at unit voltage supplies $C_0$, with the same electrode geometry, charge widths and boundary conditions as in the run. With a polarisable fluid or nonlinear electrodes, the slope of $Q^*$ at fixed positions has to be found on sampled configurations and averaged. Any induced dipoles must be minimised again at each voltage used for the slope; if they are held frozen, linear electrodes return only $C_0$.

\section*{Calculated quantities}
\begin{verbatim}
temperature 298.15 K, kT = 0.02569 eV
cell side 0.5770 nm, area 0.3329 nm2, plane gap 0.96 nm
electrode Gaussian width 0.050 nm; water layer step 0.18 nm
water molecules 6, orientations each 12, configurations 2985984
water density in the layers 33.4 per nm3
empty-cell capacitance C0 = 0.8923 uF/cm2 = 0.02670 nm per cell
effective electrical gap 0.9923 nm
largest error of moment/gap rule for one molecule 0.20 %
V = 0.0 V: mean field 0.00 MV/cm, charge -0.0000 uC/cm2
  fluctuation term 0.0005, plus C0 0.8928, slope d<Q>/dV 0.8928 uF/cm2
  share missed without C0: 99.9 %
V = 0.5 V: mean field 5.04 MV/cm, charge 0.4465 uC/cm2
  fluctuation term 0.0009, plus C0 0.8932, slope d<Q>/dV 0.8932 uF/cm2
  share missed without C0: 99.9 %
V = 1.0 V: mean field 10.08 MV/cm, charge 0.8935 uC/cm2
  fluctuation term 0.0032, plus C0 0.8955, slope d<Q>/dV 0.8955 uF/cm2
  share missed without C0: 99.6 %
fluctuation term from dipole moment at 0 V 0.0005 uF/cm2
two free molecules at 0.3 V, in uF/cm2:
  minimised charges, beta var(Q) = 0.0004
  thermal charges,   beta var(Q) = 0.8927
  slope d<Q>/dV = 0.8927
rms thermal charge noise at fixed fluid 0.0218 e per cell
polarisable water (alpha 1.45 A3) at 0 V, in uF/cm2:
  fluctuation 0.0004, fixed response 1.1849, slope 1.1853
  fixed response / empty C0 = 1.3279
rigid ion pair at 0.3 V: fluctuation 0.0000, fixed 0.8923, slope 0.8923 uF/cm2
polarisable anion at 0.3 V: fluctuation 0.0002, fixed 1.0077, slope 1.0079 uF/cm2
  anion alpha 3.5 A3, fixed response from 1.0068 to 1.0089 uF/cm2
C0 with image planes 0.102 nm outside the atoms 1.1712 uF/cm2, ratio 1.313
tunnelling: barrier 2.0 eV, width 0.756 nm, decay constant 7.245 per nm
  conductance 1.13e-09 S/nm2, leakage time C/G = 7.92 ps
free-electron plasma energy of gold 9.01 eV = 351 kT
wide cells, two interfaces of 10 uF/cm2 in series, C = 5.0 uF/cm2:
  gap 2 nm: C0 = 0.4427 uF/cm2, share 8.85 %
  gap 5 nm: C0 = 0.1771 uF/cm2, share 3.54 %
  gap 10 nm: C0 = 0.0885 uF/cm2, share 1.77 %
\end{verbatim}
